\section*{Coset counting of monolayer orientations on flat and stepped oxide surfaces, part 2}

A rigid, achiral monolayer grows on a crystal surface. The question is which of its in-plane orientations the substrate symmetry makes equivalent, and which of them steps can tell apart. Angles are in degrees, and $a$ is the cubic lattice parameter of yttrium iron garnet (YIG).

The group $P$ contains the crystal point operations that keep the outward surface normal. Its subgroup $T$ is the symmetry of one terrace. Heights of lattice translations are multiples of the period $h$. An orientation state $u$ is a placement of the layer, and $g$ carries it to $gu$. The layer operations that keep the normal, after a turn by $\theta$, form $L_+(\theta)$. For either $G=T$ or $G=P$, the stabilizer and count are
\begin{equation}
K=G\cap L_+(\theta),\qquad N_G=|G|/|K|.
\end{equation}
Thus $N_T$ counts equivalent orientations on one terrace, and $N_P$ counts them over all symmetry-related terraces.

The angle $\theta$ runs to a layer mirror axis from $[11\bar2]$ on (111) and from $[100]$ on (001). In the computed values, $(s,\alpha)$ means $\varphi\mapsto\alpha+s\varphi$: a rotation for $s=1$, a mirror with axis at $\alpha/2$ for $s=-1$.

On YIG(111), $h=a/(2\sqrt3)$. $P$ has three rotations and three mirrors, while $T$ has the rotations alone. The missing mirrors relate two terrace kinds, A and B, whose heights differ by $h/2$. They come from diagonal glides such as
\begin{equation}
(x,y,z)\mapsto(y+\tfrac14,x+\tfrac14,z+\tfrac14),\label{eq:glide}
\end{equation}
with coordinates in units of $a$. Lattice translations have three integer or three half-odd-integer components. On YIG(001), $h=a/2$, $|P|=8$, and $T$ holds the identity, the twofold rotation and two axial mirrors; diagonal glides again shift the height by $h/2$.

A $D_{3h}$ layer at $\theta=30^\circ$ on YIG(111) has $N_T=1$ and $N_P=2$. The equivalent pair $\pm30^\circ$ is antiparallel: a mirror carries A with $+30^\circ$ to B with $-30^\circ$.

The terrace symmetries were tested on the atomic sites by computing intensities below a fixed cut. Operations in $P$ outside $T$ changed them; only the fact that these changes are nonzero is used.

\subsection{Energy when terrace areas differ}

Let $m$ be a mirror that exchanges A and B, and let $E_A(u)$ and $E_B(u)$ be the interaction energies of orientation $u$. Moving layer and substrate together does not change the energy:
\begin{equation}
E_B(mu)=E_A(u),\qquad E_B(u)=E_A(mu).
\end{equation}
The second relation follows from the first by replacing $u$ with $mu$ and using $m^2=1$.

Suppose that one continuous layer covers both kinds, with area fraction $w$ on A. Assume that its lateral position is the best one on both kinds at once. Away from step edges its mean energy is
\begin{equation}
\bar E(u)=wE_A(u)+(1-w)E_B(u).
\end{equation}
The difference between mirror-related orientations is
\begin{align}
\bar E(u)-\bar E(mu)
&=wE_A(u)+(1-w)E_A(mu)\nonumber\\
&\quad-wE_A(mu)-(1-w)E_A(u)\nonumber\\
&=(2w-1)\bigl[E_A(u)-E_A(mu)\bigr].
\label{eq:area}
\end{align}
Equal areas give $w=1/2$ and restore degeneracy. A single terrace kind gives $w=1$ and the full difference. Exchanging the areas reverses the sign.

An explicit point model shows these relations. The layer has 24 points, and the terrace has six. Each pair contributes $-\exp(-r^2)$, with distance in units of the Gaussian width and energy in units of the pair strength. The seed points, from which the symmetry operations generate all the others, are listed with the numerical output. This model probes symmetry and does not predict adhesion to YIG. On terrace A,
\begin{equation}
E_A(+30^\circ)=-6.0187,\qquad E_A(-30^\circ)=-6.1425.
\end{equation}
On B the two values are exchanged. Their difference on A is $0.1238$. With $w=0.7$, Eq.~\eqref{eq:area} gives
\begin{equation}
(2\times0.7-1)\times0.1238=0.0495,
\end{equation}
in agreement with the directly averaged energies.

The aligned case behaves differently. At equal areas the model gives $-6.0954$ at $0^\circ$ and $-6.1006$ at $60^\circ$. These antiparallel orientations are separate classes, each with one member. No operation in $P$ requires their energies to agree.

\subsection{What a staircase preserves}

Steps introduce a direction. Let $d$ be the in-plane direction of descent, perpendicular to a straight step edge. An operation of the stepped surface must keep this direction, so its point part lies in
\begin{equation}
S=\{g\in G:gd=d\}.
\end{equation}
A nontrivial rotation about the normal changes $d$. The one mirror that can keep $d$ has its axis along $d$. Therefore $S$ is either $\{1\}$ or $\{1,m\}$.

Membership in $S$ is necessary for a symmetry of the staircase. The step train must also accommodate the translation attached to the operation. Consider regular steps with riser $\eta$ and terrace width $W$. Measured along $d$, their height is
\begin{equation}
f(x)=c-\eta\lfloor x/W\rfloor,
\qquad f(x+W)=f(x)-\eta .
\end{equation}
A glide that advances by $W$ along $d$ and lowers the crystal by $\eta$ maps the staircase to itself. Translation along the edge causes no mismatch.

On YIG(111), take $d$ along $[11\bar2]$. The diagonal glide can be combined with a lattice vector to give
\begin{equation}
t_x+t_y=\frac32,\qquad t_z=-\frac74.
\end{equation}
Its normal and downhill displacements are
\begin{align}
\frac{t_x+t_y+t_z}{\sqrt3}\,a&=-\frac{a}{4\sqrt3}=-0.1443\,a,\\
\frac{t_x+t_y-2t_z}{\sqrt6}\,a&=\frac{5a}{\sqrt6}=2.0412\,a.
\end{align}
Half-period risers and terraces of width $2.0412\,a$ therefore preserve this glide. It maps each A terrace to the next B terrace and enforces equal areas. In the atomic test, none of $54\,880$ sites changed from below the staircase to above it, or the reverse.

Full-period risers expose one terrace kind. Their terrace heights are $c$ plus multiples of $h$. The diagonal glide adds an odd multiple of $h/2$, so its image terraces cannot lie at those heights. No choice of width repairs this mismatch. For a full-period staircase of twice the width, the same glide moved $1402$ sites of the test block across the boundary. That number depends on the block size. Its being nonzero shows only that this particular glide is lost; the height argument above excludes every other diagonal glide as well.

Thus $G=P$ is appropriate for the alternating staircase with its matching glide, whereas $G=T$ applies to the full-period staircase. For other faces and directions, every element assigned to $S$ needs the same check against the actual step train.

\subsection{Double cosets and step splitting}

Before the steps are included, the $N_G$ equivalent orientations correspond to cosets $gK$. The stepped surface still identifies $gK$ with $sgK$ for $s\in S$. Its classes are therefore the double cosets
\begin{equation}
SgK=\{sgk:s\in S,\ k\in K\}.
\end{equation}
The orbit--stabilizer argument, now applied to $S$, gives the number of orientations in a class:
\begin{equation}
\frac{|S|}{|S\cap gKg^{-1}|}.
\end{equation}

If $S=\{1\}$, every class has one orientation. If $S=\{1,m\}$, a class has one or two. A single orientation must satisfy
\begin{equation}
mgK=gK\quad\Longleftrightarrow\quad g^{-1}mg\in K.
\label{eq:fixed}
\end{equation}
Let $\operatorname{cl}(m)$ be the conjugacy class of $m$ in $G$, and let $C_G(m)$ be the elements that commute with $m$. For each $k\in K\cap\operatorname{cl}(m)$, choose $g_0$ with $g_0^{-1}mg_0=k$. Any other solution has the form $g=cg_0$, and
\begin{equation}
g_0^{-1}c^{-1}mcg_0=k
\quad\Longleftrightarrow\quad c^{-1}mc=m.
\end{equation}
There are thus $|C_G(m)|$ solutions for each such $k$. Equation~\eqref{eq:fixed} counts every coset $gK$ once for each of its $|K|$ elements. The number of orientations fixed by $m$ is
\begin{equation}
F=\frac{|C_G(m)|\,|K\cap\operatorname{cl}(m)|}{|K|}.
\label{eq:F}
\end{equation}
The others form $(N_G-F)/2$ pairs. The total number of classes is
\begin{equation}
F+\frac{N_G-F}{2}=\frac{N_G+F}{2}.
\end{equation}

For a layer with one mirror, such as $C_{2h}$ standing with its mirror plane normal to the surface, take $\theta=0^\circ$ on YIG(111). Then $K=\{1,m\}$. In $P$, the three mirrors are conjugate, and the elements commuting with $m$ are $1$ and $m$. Hence
\begin{equation}
N_P=\frac62=3,\qquad F=\frac{2\times1}{2}=1.
\end{equation}
Steps that descend along a mirror axis and keep the matching glide split the three orientations into one single and one pair. Steps that descend along no mirror axis leave three singles.

The following counts are for YIG(111) and use $G=P$ for the splitting. A sum lists class sizes.

\begin{center}
\begin{tabular}{lccccc}
Layer & $\theta$ & $N_T$ & $N_P$ & $d=0^\circ$ & $d=30^\circ$\\
$D_{3h}$ & $0^\circ$ & 1 & 1 & 1 & 1\\
$D_{3h}$ & $30^\circ$ & 1 & 2 & 2 & 1+1\\
$C_{2h}$ & $0^\circ$ & 3 & 3 & 1+2 & 1+1+1\\
$C_{2h}$ & $30^\circ$ & 3 & 6 & 2+2+2 & six singles\\
$D_{6h}$ & $10^\circ$ & 1 & 2 & 2 & 1+1
\end{tabular}
\end{center}

Across both YIG faces, 400 combinations of group, layer, angle and descent direction were tested. The orientation counts agreed with distinct point patterns. The class sizes agreed with degeneracies of the pair energies after step points had been added.

The (001) face gives a useful contrast. A $D_{2h}$ layer at $\theta=0^\circ$ has $N_T=1$ and $N_P=2$. For $d=0^\circ$, the mirror in $S$ fixes both orientations, and they split as $1+1$. For $d=45^\circ$, the mirror in $S$ exchanges them, and they remain a pair if the step train keeps the corresponding glide. A diagonal glide that lowers the crystal by $a/4$ advances it along $d$ by an odd multiple of $a/(2\sqrt2)$, so half-period risers keep the glide when the terrace width is such a multiple. Having a mirror in the stepped surface does not by itself decide the result; its action on the layer does.

\subsection{Choosing one member of a pair}

Return to the $D_{3h}$ layer at $\theta=30^\circ$ on YIG(111). With $d=0^\circ$ and a matching half-period staircase, $m$ exchanges the two orientations. It also maps the staircase to itself, so the energies must be equal. Stronger binding at the step edge cannot remove this equality unless it breaks the mirror.

With $d=30^\circ$, no mirror keeps the descent direction, and a difference is allowed. In the point model the step contribution to $E(+30^\circ)-E(-30^\circ)$ is $0.0400$. For $d=0^\circ$ it vanishes within the numerical tolerance. The nonzero value belongs to the chosen model points; symmetry fixes neither its size nor its sign.

The allowed dependence on miscut direction can be found for steps whose atomic structure follows the crystal symmetry. Keep half-period risers, equal terrace widths and the step type fixed, so that the mirror $m$ carries one such staircase to another, and define
\begin{equation}
\Delta(d)=E_d(u)-E_d(mu).
\end{equation}
Rotating the whole system by $120^\circ$ changes $d$ but leaves each orientation of this layer unchanged. Reflecting it by $m$ sends $d$ to $-d$ and exchanges $u$ with $mu$. Therefore
\begin{equation}
\Delta(d+120^\circ)=\Delta(d),\qquad \Delta(-d)=-\Delta(d).
\end{equation}
If $\Delta$ can be expanded in a Fourier series, periodicity leaves harmonics of $3d$, and oddness leaves the sine terms:
\begin{equation}
\Delta(d)=\sum_{j\ge1}b_j\sin(3jd).
\end{equation}
It vanishes at $0^\circ$ and $60^\circ$. At these two directions the argument needs the mirror image to be the same staircase, so the width must match a glide. An integer multiple of $a/\sqrt6$ does so for both directions, through a glide that spans one or three steps. A width such as $3.5\,a/\sqrt6$ matches no glide, and symmetry then does not force $\Delta$ to zero. If the first harmonic dominates, $|\Delta|$ between these two angles is greatest near $30^\circ$. Reversing the descent from $30^\circ$ to $210^\circ$ reverses the preference, because
\begin{equation}
\Delta(210^\circ)=\Delta(-30^\circ)=-\Delta(30^\circ).
\end{equation}
This relation concerns crystal-faithful steps. It was not tested in the point model. There the edge is built from two seed points that turn with $d$ and are mirrored only when a mirror keeps $d$, so it has four points at $d=0^\circ$ and two at $d=30^\circ$.

\subsection{When equivalence does not decide growth}

A unique equilibrium orientation needs a lowest-energy class with one member. Symmetry allows this when $S$ is trivial or when $F>0$. It does not guarantee that the single class lies lowest. Another value of $\theta$, outside the orbit being counted, may also have lower energy.

Nor does an allowed splitting guarantee a single-crystal film. The difference may be too small to guide nucleation, or islands may be unable to turn after they form. A symmetry-related pair can also appear in unequal amounts if growth conditions supply a direction, such as a directed flux. The energy equality then remains, but the growth process no longer has the symmetry used to compare the two outcomes.

Surface reconstruction can change the starting group. If one reconstructed domain has fewer operations than $T$, that smaller group must be used on the domain, and the symmetry-related domains must be counted separately. Kinked or irregular steps can likewise remove a mirror that straight, regular steps would keep. Conversely, equal areas of mirror-related step segments can restore an equality in the average energy even when each segment favours a different orientation.

For a measured film, the useful order is therefore to identify the exposed terrace kinds, then the actual step train, and then the operations shared with the layer. On YIG(111), a $D_{3h}$ layer at $30^\circ$ shows why all three are needed: one terrace can distinguish the antiparallel orientations, equal terrace areas can make them degenerate, and steps that descend away from the glide direction can distinguish them again.

\section*{Computed values}
\begin{verbatim}
YIG space-group operations per cubic cell: 96
Sites per cubic cell (Y, Fe oct, Fe tet, O): [24, 16, 24, 96]
YIG(111): |P| = 6, |T| = 3, terrace kinds = 2
  T as (s, angle in deg): [(1, 0), (1, 120), (1, 240)]
  lattice period 0.2887 a, half-period step 0.1443 a
  smallest relative intensity change, P outside T: 0.0388
YIG(001): |P| = 8, |T| = 4, terrace kinds = 2
  T as (s, angle in deg): [(-1, 0), (-1, 180), (1, 0), (1, 180)]
  lattice period 0.5000 a, half-period step 0.2500 a
  smallest relative intensity change, P outside T: 18.3023
Stepped (111): terrace width 2.0412 a, atoms tested 54880
  atoms violating glide, half-period risers: 0
  atoms violating glide, full-period risers: 1402
Step splittings tested against pair energies: 400
Orientation counts; splits are class sizes for G = P
(111) D3h theta=0 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(111) D3h theta=10 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) D3h theta=30 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) C2h theta=0 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) C2h theta=10 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) C2h theta=30 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) D2h theta=0 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) D2h theta=10 deg: N_T=3 N_P=6; d=0 deg: 2+2+2, d=30 deg: 1+1+1+1+1+1
(111) D2h theta=30 deg: N_T=3 N_P=3; d=0 deg: 1+2, d=30 deg: 1+1+1
(111) D6h theta=0 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(111) D6h theta=10 deg: N_T=1 N_P=2; d=0 deg: 2, d=30 deg: 1+1
(111) D6h theta=30 deg: N_T=1 N_P=1; d=0 deg: 1, d=30 deg: 1
(001) D3h theta=0 deg: N_T=2 N_P=4; d=0 deg: 1+1+2, d=45 deg: 2+2
(001) D3h theta=10 deg: N_T=4 N_P=8; d=0 deg: 2+2+2+2, d=45 deg: 2+2+2+2
(001) C2h theta=0 deg: N_T=2 N_P=4; d=0 deg: 1+1+2, d=45 deg: 2+2
(001) C2h theta=10 deg: N_T=4 N_P=8; d=0 deg: 2+2+2+2, d=45 deg: 2+2+2+2
(001) D2h theta=0 deg: N_T=1 N_P=2; d=0 deg: 1+1, d=45 deg: 2
(001) D2h theta=10 deg: N_T=2 N_P=4; d=0 deg: 2+2, d=45 deg: 2+2
(001) D6h theta=0 deg: N_T=1 N_P=2; d=0 deg: 1+1, d=45 deg: 2
(001) D6h theta=10 deg: N_T=2 N_P=4; d=0 deg: 2+2, d=45 deg: 2+2
Model seeds (radius/width, angle/deg, height/width):
  film [(1.1, 17.3, 0.4), (1.5, 41.9, 0.2)] terrace [(1.3, 13.1, -1.2), (1.7, 38.3, -1.5)]
  step, angle from d [(1.8, 23.7, -0.9), (1.4, 70.9, -1.1)]
D3h on (111), energies in units of the pair strength:
  terrace A: E(+30 deg) = -6.018693, E(-30 deg) = -6.142470
  terrace B: E(+30 deg) = -6.142470, E(-30 deg) = -6.018693
  E(+30)-E(-30) at A fraction 0.7: 0.049511
  equal areas: E(0 deg) = -6.095378, E(60 deg) = -6.100567
  step part of E(+30)-E(-30), d=0 deg: 0.000000
  step part of E(+30)-E(-30), d=30 deg: 0.040012
\end{verbatim}
